# How much a 3 mV trap shift changes the subthreshold current

## Problem

An n-channel transistor is held at fixed gate and drain voltage in the subthreshold region, where its swing is $S=80$ mV per decade. A trap in the gate oxide captures an electron, and the threshold voltage rises by $\Delta V=3$ mV. When the electron leaves, the threshold returns to its old value. The drain current therefore jumps between two levels, which is random telegraph noise.

By what percentage of the empty-trap current does the current drop when the trap fills?

The swing is the increase of gate voltage that multiplies the current by ten. Capture is assumed to leave the mobility, the temperature and the shape of the current–voltage curve unchanged.

## A tempting solution

A threshold rise of 80 mV would cut the current to one tenth, a loss of 90 percent. The actual rise is 3 mV, so take the proportional share of that loss:

$$
90\,\%\times\frac{3\ \text{mV}}{80\ \text{mV}}=3.4\,\% .
$$

## Where it fails

The proportion assumes that every millivolt removes the same *amount* of current. The swing says something else: every 80 mV multiplies the current by the same *factor*, whatever the current was at the start.

The tempting answer can be tested against the swing itself. A total shift of 80 mV consists of $80/3=26.7$ shifts of 3 mV. If each left a fraction $1-0.03375=0.96625$ of the current before it, the whole sequence would leave

$$
0.96625^{26.7}\approx 0.40 ,
$$

whereas the swing requires 0.10. The loss per shift must be larger than 3.4 percent. The quantity that may be shared out in proportion is the logarithm of the current.

## The right solution

**The shifted curve.** Let $I_e(V_G)$ be the current with the trap empty and $I_f(V_G)$ the current with it filled. A threshold rise $\Delta V$ without change of shape means that the filled device needs a gate voltage higher by $\Delta V$ to carry the same current:

$$
I_f(V_G+\Delta V)=I_e(V_G).
$$

Replacing $V_G$ by $V_G-\Delta V$ gives

$$
I_f(V_G)=I_e(V_G-\Delta V).
$$

At fixed gate voltage, the filled device thus behaves like the empty one with 3 mV less on its gate.

**The swing.** As a derivative, the definition of the swing reads

$$
\frac{d\log_{10}I_e}{dV_G}=\frac1S .
$$

Integrate from $V_G-\Delta V$ to $V_G$, treating $S$ as constant over these 3 mV:

$$
\log_{10}I_e(V_G)-\log_{10}I_e(V_G-\Delta V)=\frac{\Delta V}{S}.
$$

The second term on the left is $\log_{10}I_f(V_G)$. Hence

$$
\log_{10}\frac{I_f}{I_e}=-\frac{\Delta V}{S},
\qquad
\frac{I_f}{I_e}=10^{-\Delta V/S}.
$$

**The numbers.**

$$
\frac{\Delta V}{S}=\frac{3}{80}=0.0375,\qquad
\frac{I_f}{I_e}=10^{-0.0375}=0.9173,
$$

$$
\frac{I_e-I_f}{I_e}=1-0.9173=0.0827 .
$$

The current drops by about 8.3 percent. Repeating this shift 26.7 times gives $10^{-0.0375\times 26.7}=10^{-1}$, as the swing demands.

**The small-shift estimate.** Put $x=\ln(10)\,\Delta V/S=0.0863$. Since $10^{-\Delta V/S}=e^{-x}$, the drop is

$$
1-e^{-x}=x-\frac{x^2}{2}+\frac{x^3}{6}-\dots
=0.0863-0.0037+0.0001-\dots=0.0827 .
$$

The first term alone gives 8.6 percent. The factor $\ln 10=2.303$ is what a reading of $3/80$ as "3.75 percent" leaves out: 0.0375 is a fraction of a decade, not of the current.

**The reference level.** The same step seen from the lower level is a rise of $10^{0.0375}-1=9.0$ percent. Both figures describe one jump, so a quoted amplitude must name its reference.

## Why one electron shifts the curve

Let the oxide have thickness $t$ and permittivity $\varepsilon_{ox}$, and let the trap lie a distance $d$ from the silicon. Spread the captured charge $-q$ evenly over the gate area $WL$, so that it forms a sheet of density $-\sigma$ with $\sigma=q/(WL)$. Count fields as positive from gate to silicon, and call them $E_1$ on the gate side of the sheet and $E_2$ on the silicon side. Gauss's law gives

$$
\varepsilon_{ox}(E_2-E_1)=-\sigma
\quad\Rightarrow\quad
E_1=E_2+\frac{\sigma}{\varepsilon_{ox}} .
$$

With flat-band voltage $V_{FB}$ (that of the empty-trap device) and silicon surface potential $\psi_s$, the voltage across the oxide is

$$
V_G-V_{FB}-\psi_s=E_1(t-d)+E_2d
=E_2t+\frac{\sigma(t-d)}{\varepsilon_{ox}} .
$$

At a given $\psi_s$ the silicon holds a definite charge, so $E_2$ is fixed too. To restore the same state of the silicon, and with it the same current, the gate must rise by the last term:

$$
\Delta V=\frac{\sigma(t-d)}{\varepsilon_{ox}}
=\frac{q}{C_{ox}WL}\left(1-\frac dt\right),
\qquad C_{ox}=\frac{\varepsilon_{ox}}{t}.
$$

This amount does not depend on $\psi_s$, so the whole curve moves sideways without changing shape. The shift is upward because negative charge in the oxide repels the channel electrons. If the gate behaves as a metal, a trap next to it, $d\to t$, has no effect, since its field lines end on the gate.

## A device with these numbers

Take a silicon transistor with 3 nm of SiO$_2$, a channel 70 nm long and 66.3 nm wide, and an n$^+$ silicon gate treated as a metal, at 300 K. The width has been chosen to make the shift 3 mV for a trap at the interface. With $C_{ox}=1.151$ µF/cm$^2$ and $WL=4.64\times10^{-11}$ cm$^2$,

$$
\Delta V=\frac{1.602\times10^{-19}\ \text{C}}
{(1.151\times10^{-6}\ \text{F/cm}^2)(4.64\times10^{-11}\ \text{cm}^2)}
=3.0\ \text{mV}.
$$

The nonlinear Poisson equation was solved through oxide and silicon, with the sheet of trapped charge placed inside the solution region. The current was taken as proportional to the resulting electron density per area, at a drain voltage of 10 mV. The doping, $1.26\times10^{18}$ cm$^{-3}$, was adjusted until the swing, read over a gate window of 80 mV around $V_G=0.25$ V, came out as 80 mV per decade. The agreement below therefore tests the step from swing to current drop, not the value of the swing.

At constant current, the computed shift is 3.000 mV for a trap at the interface and 2.000 mV for one 1 nm inside the oxide, as the factor $1-d/t=2/3$ requires. For the interface trap at $V_G=0.25$ V, the computed drop is 8.27 percent, in agreement with the formula.

With an assumed mobility of 200 cm$^2$/Vs, this classical, one-dimensional model puts the upper level at 24.1 pA. The step is $0.0827\times24.1=2.0$ pA, and the lower level is 22.1 pA. The mobility scales these currents but cancels from their ratio. The currents themselves are only illustrative: those of a real device of this size could differ by a factor of ten or more, for reasons given in the last section.

## Where the 80 mV come from

Another tempting formula is $e^{-\Delta V/V_{th}}$, with $V_{th}=kT/q=25.85$ mV. It would give a drop of 11 percent. The error is to suppose that the surface potential follows the gate millivolt for millivolt.

In subthreshold the silicon charge is almost entirely that of the depletion layer. Its magnitude per area is $Q_d=\varepsilon_{ox}E_2$, so for the empty device $V_G-V_{FB}=\psi_s+Q_d/C_{ox}$. Differentiating, with $C_{dep}=dQ_d/d\psi_s$,

$$
\frac{dV_G}{d\psi_s}=1+\frac{C_{dep}}{C_{ox}}\equiv n
=1+\frac{0.368}{1.151}=1.32 .
$$

A 3 mV change at the gate is worth only $3/1.32=2.27$ mV at the silicon surface.

The electron density at the surface varies as $e^{\psi_s/V_{th}}$. If this were the whole dependence, the swing would be

$$
S\approx \ln(10)\,nV_{th}=78.6\ \text{mV per decade}.
$$

In this classical model, the remaining difference comes from the thickness of the electron layer. Near the surface the potential falls by $V_{th}$ over a distance $V_{th}/E_s$, where $E_s$ is the surface field in the silicon. The electron density per area is thus proportional to $e^{\psi_s/V_{th}}/E_s$. In depletion $E_s\propto\sqrt{\psi_s-V_{th}}$, the $V_{th}$ being a small correction for holes at the depletion edge. Taking the logarithm and differentiating,

$$
\frac{d\ln I}{d\psi_s}=\frac1{V_{th}}-\frac1{2(\psi_s-V_{th})} .
$$

Dividing by $n$ gives $d\ln I/dV_G=\ln(10)/S$, and therefore

$$
S=\frac{\ln(10)\,nV_{th}}{1-\dfrac{V_{th}}{2(\psi_s-V_{th})}} .
$$

For $\psi_s=0.798$ V the denominator is $1-25.85/(2\times772)=0.983$, and the swing becomes 79.9 mV per decade, close to the 80 mV of the full solution.

## Other bias, other temperature

**Within subthreshold.** With the same device and the same trapped charge, the computed drop is 8.16 percent at $V_G=0.15$ V and 8.32 percent at 0.30 V. The expression for $S$ accounts for the trend. A higher gate voltage widens the depletion layer, which lowers $C_{dep}$ and hence $n$; it also raises $\psi_s$, which brings the denominator closer to one. Both lower the swing. Inverting the drop formula at the two biases gives 81.2 and 79.6 mV per decade. The upper level changes greatly over this range, yet the relative step hardly does.

**Above threshold.** The classical threshold voltage of this device is 0.475 V. Well above it, at small drain voltage, the current is roughly proportional to $V_G-V_T$. A threshold rise then gives

$$
\frac{I_e-I_f}{I_e}\approx\frac{\Delta V}{V_G-V_T}
=\frac{3}{1000-475}=0.57\,\%
\quad\text{at }V_G=1\text{ V}.
$$

The Poisson solution gives 0.70 percent, so the linear law with the classical threshold is only a rough guide here. In either case the relative step is more than ten times smaller than in subthreshold. The absolute step is far larger, about 6 nA with the same mobility against 2 pA, because the current itself has grown so much. The curve still shifts by 3 mV, but it is no longer exponential.

**At 85 °C.** With the same doping, gate voltage and trapped charge, the computed swing is 96.5 mV per decade. The formula gives

$$
1-10^{-3/96.5}=6.9\,\% ,
$$

and the Poisson solution also gives 6.9 percent. The shift is unchanged because it contains only the charge and the oxide capacitance. The current responds less mainly because the electrons are spread over a wider range of thermal energy.

## From the step to the noise

If the trap is filled for a fraction $f$ of the time, and $\Delta I=I_e-I_f$, the mean current is

$$
\bar I=(1-f)I_e+fI_f=I_e-f\,\Delta I .
$$

The upper level lies $f\Delta I$ above the mean and the lower level $(1-f)\Delta I$ below it. Weighting the squares of these distances by the times spent at each level,

$$
\overline{(I-\bar I)^2}=(1-f)f^2\Delta I^2+f(1-f)^2\Delta I^2
=f(1-f)\,\Delta I^2 .
$$

The fluctuation vanishes for a trap that is always empty or always full, and is largest at $f=1/2$. There its root-mean-square value is $\Delta I/2$, or 1.0 pA in the example. The 8.3 percent is the height of the jump, not the root-mean-square noise.

The relation can also be turned round to read the shift from a measured trace:

$$
\Delta V=S\log_{10}\frac{I_e}{I_f}.
$$

If $S$ is the swing at that bias and is nearly constant over the shift, this is the horizontal shift of the curve, whatever the position of the trap. Turning it into a charge or a depth requires the electrostatic model.

## How far to trust the number in a real transistor

The dimensions and doping are rough values for a small silicon device, and the model leaves out two effects that strongly change the current. First, quantum confinement at the surface raises the lowest electron level by about 0.1 eV. At the same gate voltage and doping, this cuts the current roughly twentyfold and raises the swing to about 84 mV per decade. Second, the fields of source and drain reach far into a 70 nm channel at this doping. A two-dimensional classical estimate with abrupt junctions 15 to 30 nm deep raises the current by a factor of roughly 20 to 90, depending on junction depth and source potential, and the swing to about 85–87 mV per decade. Taken separately, these effects change the drop to about 7.9 percent and 7.6–7.8 percent, as the formula gives for the changed swings. A real device with a measured swing of 80 mV per decade would therefore need a different design, but the step from swing to current drop stays the same.

The gate, too, is idealized. An n$^+$ silicon gate with $10^{20}$ donors per cm$^3$ is slightly depleted next to the oxide. The depleted layer is thinner than the screening length of the gate electrons, about 0.4 nm, so the abrupt-depletion formula underestimates the effect. A one-dimensional Poisson solution in the gate, at the same channel doping and flat-band voltage, puts about 26 mV (Boltzmann statistics) to 34 mV (Fermi–Dirac statistics) across this layer. This raises the shift to about 3.2 mV, the swing to 81.5–81.9 mV per decade and the drop to 8.6–8.7 percent, and cuts the current to half or less.

The 10 mV drain voltage is deliberately low. The electron density still falls along the channel, by the factor $e^{-10/25.85}=0.68$ from source to drain, and the calculation uses its value at the midpoint potential of 5 mV. Integrating the density over the full 10 mV would multiply the current by $\sinh(u)/u=1.006$, with $u=5/25.85$. This correction is below 1 percent and cancels from the ratio of the two levels. The oxide field is 1.65 MV/cm, well below the breakdown field of good thin SiO$_2$, which is roughly 10 MV/cm. Direct tunnelling was estimated with a rectangular barrier of 3.1 eV, an effective mass of half the free-electron mass, and $10^{13}$ electrons per cm$^2$ striking it $10^{13}$ times per second. The result is about $2\times10^{-20}$ A. It is only a rough figure: including the tilt of the barrier in the oxide field and lowering the effective mass to 0.4 of the free-electron mass raises it to about $4\times10^{-18}$ A, still negligible beside 24 pA. Leakage through oxide defects or the drain junction is not included. If a leakage unaffected by the trap made up one tenth of the measured current, the relative step would fall to $0.9\times8.27=7.4$ percent.

In the calculation of the shift, an important simplification is the evenly spread charge. A real trapped electron is a point charge, and current can flow around it. This was sized with a two-dimensional conducting sheet containing one central trap, whose potential is screened by the gate and by the edge of the depletion layer. The average number of channel electrons is only 0.004, so their own screening was left out. In this model, which uses the simple swing of 78.6 mV per decade, an evenly spread charge gives a drop of 8.4 percent. The point charge gives about 8 percent for electrons 1 to 2 nm below the interface. For the 1 nm case, the equivalent shift is 2.83 mV with the model's own swing; the numerical output lists 2.88 mV because it converts with 80 mV per decade. Screening by source and drain is left out here. Holding the potential change at zero at both ends of an otherwise uniform channel lowers the point-charge drop to about 7.6–7.8 percent. Source and drain have a second, larger effect of opposite sign: in a 70 nm channel they confine the barrier to the middle, so that a central trap sits where the current is limited. A rough estimate that combines the point-charge potential with the two-dimensional barrier profile gives a drop of about 15 percent, nearly double the value for evenly spread charge.

Real channels also contain randomly placed dopants, which make the current prefer certain paths. A trap above such a path can produce a shift larger than $q/(C_{ox}WL)$. If the shift were doubled to 6 mV at the same swing, the drop would be $1-0.9173^2=15.9$ percent. None of this alters the answer to the problem, where 3 mV is the actual shift of the curve. It matters when 3 mV is only an estimate from the gate area.

Finally, a captured electron may scatter the channel electrons as well as repel them. If it also lowered the mobility by 1 percent, the ratio would become $0.99\times0.9173=0.908$, a drop of 9.2 percent. A current trace at a single bias cannot separate the two contributions.

## Computed values

```
Threshold shift: 3.0 mV
Given swing: 80.0 mV/decade
Exponent shift/swing: 0.0375
Current ratio filled/empty: 0.91728
Current drop from formula: 8.272 %
Linear estimate of drop: 8.635 %
Rise relative to lower level: 9.018 %
Oxide thickness: 3.0 nm
Channel length: 70.0 nm
Channel width for 3 mV: 66.28 nm
Oxide capacitance: 1.151 uF/cm2
Temperature: 300 K
Thermal voltage: 25.852 mV
Doping giving the swing: 1.263e+18 cm^-3
Threshold voltage (classical): 0.475 V
Gate bias: 0.25 V; drain bias: 10 mV
Assumed mobility: 200 cm2/Vs
Empty-trap current: 24.1 pA
Surface potential: 0.7980 V
Depletion width: 28.12 nm
Depletion capacitance: 0.368 uF/cm2
Swing from capacitive divider: 78.58 mV/decade
Poisson shift, interface trap: 3.0000 mV
Poisson shift, trap 1 nm inside: 2.0000 mV
Poisson current drop: 8.272 %
Change on halving mesh: -0.00019 points
Poisson drop at gate 0.15 V: 8.158 %
Poisson drop at gate 0.20 V: 8.218 %
Poisson drop at gate 0.30 V: 8.317 %
Poisson drop at gate 1.00 V: 0.703 %
Swing at 85 C: 96.49 mV/decade
Poisson drop at 85 C: 6.911 %
Mean surface-potential change: 2.273 mV
Network, weak charge / area average: 1.0000
Uniform-charge drop, divider model: 8.42 %
Point-charge drop, electrons 1 nm deep: 7.95 %
Point-charge drop, electrons 2 nm deep: 8.21 %
Network mesh change: -0.014 points
Equivalent shift, 1 nm case: 2.88 mV
Oxide field: 1.65 MV/cm
Mean number of channel electrons: 3.69e-03
Generous tunnelling current: 1.8e-20 A
```
